# Thermophoretic force on a small specular sphere in a rarefied gas: verification in Python

```python
"""
Result under test: thermophoretic force on a small specular sphere,
    F = (32/15) a^2 q / vbar = -(32/15) a^2 kappa grad(T) / vbar.
a: sphere radius; q: heat flux of a monatomic gas with zero mean velocity;
vbar = sqrt(8 k T/(pi m)): mean speed; kappa: thermal conductivity.
w = c/v0 is molecular velocity in units v0 = sqrt(2 k T/m).
The perturbation phi is defined by f = Maxwellian * (1 + phi).
The temperature gradient points along +z. SI units are used internally.
"""
import numpy as np
from scipy import constants as const
from scipy.special import eval_genlaguerre, roots_genlaguerre

kB, e, eps0 = const.k, const.e, const.epsilon_0
pi = np.pi

# Round model parameters
mass = 40 * const.atomic_mass
diameter = 0.36e-9
pressure_torr = 0.1
pressure = pressure_torr * const.torr
T = 350.0
gradT = 2000.0
a = 100e-9
rho_particle = 2000.0
gap = 0.03
surface_volts = 6.0
ion_density = 1e15
ion_energy_eV = 0.1

n = pressure / (kB * T)
v0 = np.sqrt(2 * kB * T / mass)
vbar = np.sqrt(8 * kB * T / (pi * mass))
mfp = 1 / (np.sqrt(2) * pi * diameter**2 * n)


def sonine(r, w2):
    return eval_genlaguerre(r, 1.5, w2)


def legendre(lo, hi, count):
    x, wt = np.polynomial.legendre.leggauss(count)
    return 0.5 * (hi - lo) * x + 0.5 * (hi + lo), 0.5 * (hi - lo) * wt


def velocity_grid(normal, mu_low, mu_high):
    """Velocities w and Maxwellian weights; mu = cosine to the normal."""
    speed, ws = legendre(0, 9, 80)
    mu, wm = legendre(mu_low, mu_high, 16)
    az = 2 * pi * np.arange(8) / 8
    t2 = np.array([0.0, 1.0, 0.0])
    t1 = np.cross(t2, normal)
    s, m_, al = np.meshgrid(speed, mu, az, indexing="ij")
    sn = np.sqrt(1 - m_**2)
    w = s[..., None] * (m_[..., None] * normal
                        + (sn * np.cos(al))[..., None] * t1
                        + (sn * np.sin(al))[..., None] * t2)
    wt = (ws * speed**2 * np.exp(-speed**2))[:, None, None]
    wt = wt * wm[None, :, None] * (2 * pi / 8) * np.ones(8) / pi**1.5
    return w.reshape(-1, 3), wt.reshape(-1)


def surface_force(phi):
    """z-force for specular and diffuse walls, summed over the surface."""
    specular = diffuse = 0.0
    emit_speed = np.sqrt(pi * kB * T / (2 * mass))
    for cos_t, wc in zip(*legendre(-1, 1, 12)):
        normal = np.array([np.sqrt(1 - cos_t**2), 0.0, cos_t])
        w, wt = velocity_grid(normal, -1, 0)
        wn = w @ normal
        arrivals = n * v0 * np.abs(wn) * wt * (1 + phi(w))
        reflected = w - 2 * wn[:, None] * normal
        area = 2 * pi * a**2 * wc
        specular += area * mass * v0 * np.sum(
            arrivals * (w[:, 2] - reflected[:, 2]))
        diffuse += area * mass * (v0 * np.sum(arrivals * w[:, 2])
                                  - np.sum(arrivals) * emit_speed * cos_t)
    return specular, diffuse


def collision_matrix(terms, hard_spheres=True):
    """Dimensionless bracket integrals of S_r(w^2) w over binary collisions.

    hard_spheres=False: collision rate independent of relative speed.
    """
    x, wx = roots_genlaguerre(12, 1.0 if hard_spheres else 0.5)
    wx = wx * 2 / np.sqrt(pi) * (np.sqrt(2) if hard_spheres else 1.0)
    h, wh = np.polynomial.hermite.hermgauss(12)
    wh = wh / np.sqrt(pi)
    mu, wm = legendre(-1, 1, 12)
    G = np.stack(np.meshgrid(h, h, h, indexing="ij"), -1).reshape(-1, 1, 3)
    wG = np.einsum("i,j,k->ijk", wh, wh, wh).reshape(-1)
    M = np.zeros((terms, terms))
    direction = np.stack([np.sqrt(1 - mu**2), 0 * mu, mu], -1)[None]
    for xi, wi in zip(x, wx):
        g = np.sqrt(xi)
        before = g * np.array([0.0, 0.0, 1.0])[None, None]
        after = g * direction
        change = []
        for r in range(1, terms + 1):
            total = 0.0
            for rel, sign in ((before, 1), (-before, 1),
                              (after, -1), (-after, -1)):
                w = (G + rel) / np.sqrt(2)
                w2 = np.sum(w**2, -1)
                total = total + sign * sonine(r, w2)[..., None] * w
            change.append(total)
        for i in range(terms):
            for j in range(i, terms):
                dots = np.sum(change[i] * change[j], -1)
                M[i, j] += wi * (wG @ dots @ wm) * 2 * pi / 16
    return M + np.triu(M, 1).T


# --- Collision operator and conductivity ---
M = collision_matrix(5)


def sonine_coefficients(terms):
    source = np.zeros(terms)
    source[0] = 15 / 4
    return np.linalg.solve(M[:terms, :terms], source) / (n * diameter**2)


def phi_from_collisions(b):
    def phi(w):
        w2 = np.sum(w**2, -1)
        series = sum(br * sonine(r + 1, w2) for r, br in enumerate(b))
        return series * w[:, 2] * gradT / T
    return phi


zhat = np.array([0.0, 0.0, 1.0])
w_all, wt_all = velocity_grid(zhat, -1, 1)
w2_all = np.sum(w_all**2, -1)


def heat_flux(phi):
    return n * 0.5 * mass * v0**3 * np.sum(
        wt_all * w2_all * w_all[:, 2] * (1 + phi(w_all)))


kappa = 75 / 64 * kB / diameter**2 * np.sqrt(kB * T / (pi * mass))
q = -kappa * gradT
b_one, b_two = sonine_coefficients(1), sonine_coefficients(2)
b_four, b_five = sonine_coefficients(4), sonine_coefficients(5)
q_collision = heat_flux(phi_from_collisions(b_one))
assert abs(M[0, 0] / (4 * np.sqrt(2 * pi)) - 1) < 1e-10
assert abs(q_collision / q - 1) < 1e-9


# --- Distribution written through the heat flux ---
def phi_heat(w):
    return 4 * q * w[:, 2] / (5 * pressure * v0) * (np.sum(w**2, -1) - 2.5)


assert abs(heat_flux(phi_heat) / q - 1) < 1e-9
assert abs(np.sum(wt_all * (1 + phi_heat(w_all))) - 1) < 1e-10
drift = v0 * np.sum(wt_all * w_all[:, 2] * (1 + phi_heat(w_all)))
assert abs(drift) < 1e-9 * v0

# Slow molecules flow against q, fast ones along it, with no net flow
flow = n * v0 * wt_all * w_all[:, 2] * phi_heat(w_all)
fast = w2_all > 2.5
flow_fast, flow_slow = np.sum(flow[fast]), np.sum(flow[~fast])
assert flow_fast * q > 0 and flow_slow * q < 0
assert abs(flow_fast + flow_slow) < 1e-8 * abs(flow_fast)

# --- Moments and momentum-transfer cross-section ---
speeds = np.sqrt(w2_all)
w3, w5 = np.sum(wt_all * speeds**3), np.sum(wt_all * speeds**5)
assert abs(w3 - 4 / np.sqrt(pi)) < 1e-9
assert abs(w5 - 12 / np.sqrt(pi)) < 1e-9
sigma_specular = 0.0
for b2, wb in zip(*legendre(0, a**2, 20)):
    normal = np.array([np.sqrt(b2) / a, 0, -np.sqrt(1 - b2 / a**2)])
    out = zhat - 2 * (zhat @ normal) * normal
    sigma_specular += pi * wb * (1 - out[2])
assert abs(sigma_specular / (pi * a**2) - 1) < 1e-10

# --- Force: derived formula against surface quadrature ---
F = 32 / 15 * a**2 * q / vbar
F_specular, F_diffuse = surface_force(phi_heat)
assert abs(F_specular / F - 1) < 1e-7
assert abs(F_diffuse / F - 1) < 1e-7
F_end_to_end, _ = surface_force(phi_from_collisions(b_one))
assert abs(F_end_to_end / F - 1) < 1e-7


# --- Higher Sonine terms ---
def force_factor(b):
    moments = np.array([np.sum(wt_all * speeds**3 * sonine(r + 1, w2_all))
                        for r in range(len(b))])
    return b @ moments / (b[0] * moments[0])


factor_two, factor_five = force_factor(b_two), force_factor(b_five)
kappa_two, kappa_five = b_two[0] / b_one[0], b_five[0] / b_one[0]
assert abs(factor_two - 46 / 45) < 1e-8
assert abs(kappa_two - 45 / 44) < 1e-9
# Truncated series: successive orders still differ slightly
assert abs(factor_five - force_factor(b_four)) < 1e-3
F_five, _ = surface_force(phi_from_collisions(b_five))
q_five = heat_flux(phi_from_collisions(b_five))
assert abs(q_five / q - kappa_five) < 1e-8
assert abs(F_five / (32 / 15 * a**2 * q_five / vbar) - factor_five) < 1e-7
maxwell = collision_matrix(4, hard_spheres=False)
assert np.max(np.abs(maxwell[0, 1:])) < 1e-9 * maxwell[0, 0]
assert abs(M[0, 1]) > 0.1 * M[0, 0]

# --- Drag by a slow gas drift ---
u_test = 1.0
drag_specular, drag_diffuse = surface_force(
    lambda w: 2 * w[:, 2] * u_test / v0)
drag_per_speed = 4 / 3 * pi * a**2 * n * mass * vbar
assert abs(drag_specular / (drag_per_speed * u_test) - 1) < 1e-7
assert abs(drag_diffuse / drag_specular - (1 + pi / 8)) < 1e-7
u_equal = abs(F) / drag_per_speed

# --- Weight, electric force and ion drag ---
weight = 4 / 3 * pi * a**3 * rho_particle * const.g
a_equal = abs(F) / a**2 / (4 / 3 * pi * rho_particle * const.g)
charge = 4 * pi * eps0 * a * surface_volts
E_equal = abs(F) / charge
screening = np.sqrt(eps0 * kB * T / (ion_density * e**2))
b90 = a * surface_volts / (2 * ion_energy_eV)
b_collect = a * np.sqrt(1 + surface_volts / ion_energy_eV)
sigma_collect = pi * b_collect**2
sigma_orbit = 2 * pi * b90**2 * np.log(
    (screening**2 + b90**2) / (b_collect**2 + b90**2))


def inverse_closest(b):
    return (b90 + np.sqrt(b90**2 + b**2)) / b**2


assert abs(a * inverse_closest(b_collect) - 1) < 1e-10
lnb, wlnb = legendre(np.log(b_collect), np.log(screening), 60)
b_imp = np.exp(lnb)
u_max = inverse_closest(b_imp)[:, None]
u_other = ((-b90 + np.sqrt(b90**2 + b_imp**2)) / b_imp**2)[:, None]
s, ws = legendre(0, 1, 300)
half_angle = np.sum(ws * 2 * np.sqrt(u_max)
                    / np.sqrt(u_max * (1 - s**2) + u_other), axis=1)
deflection = 2 * half_angle - pi
sigma_numeric = np.sum(wlnb * 2 * pi * b_imp**2 * (1 - np.cos(deflection)))
assert abs(sigma_numeric / sigma_orbit - 1) < 1e-6
ion_momentum_flux = 2 * ion_density * ion_energy_eV * e
ion_drag = ion_momentum_flux * (sigma_collect + sigma_orbit)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Gas molecular mass", mass / const.atomic_mass, "u")
show("Hard-sphere diameter", diameter * 1e9, "nm")
show("Gas pressure", pressure_torr, "Torr")
show("Gas temperature", T, "K")
show("Temperature gradient along +z", gradT / 100, "K/cm")
show("Particle radius", a * 1e9, "nm")
show("Particle density", rho_particle / 1000, "g/cm3")
show("Gas number density", n * 1e-6, "cm^-3")
show("Mean speed vbar", vbar, "m/s")
show("Mean free path", mfp * 1e3, "mm")
show("Conductivity, one Sonine term", kappa, "W/(m K)")
show("Heat flux q_z", q, "W/m2")
show("Moment <w^3>", w3, "", 6)
show("Moment <w^5>", w5, "", 6)
show("Specular cross-section / (pi a^2)", sigma_specular / (pi * a**2), "", 7)
show("Force F_z, formula", F * 1e15, "fN", 6)
show("Force F_z, specular surface quadrature", F_specular * 1e15, "fN", 6)
show("Force F_z, diffuse surface quadrature", F_diffuse * 1e15, "fN", 6)
show("Force F_z, from collision operator", F_end_to_end * 1e15, "fN", 6)
show("Flow of fast molecules (w^2 > 5/2), z", flow_fast, "m^-2 s^-1")
show("Flow of slow molecules (w^2 < 5/2), z", flow_slow, "m^-2 s^-1")
show("Hard spheres, 2 terms: force factor at fixed q", factor_two, "", 6)
show("Hard spheres, 5 terms: force factor at fixed q", factor_five, "", 6)
show("Hard spheres, 2 terms: conductivity factor", kappa_two, "", 6)
show("Hard spheres, 5 terms: conductivity factor", kappa_five, "", 6)
show("Hard spheres, 5 terms: force factor at fixed gradient", F_five / F,
     "", 6)
show("Particle weight", weight * 1e15, "fN")
show("Force magnitude / weight", abs(F) / weight)
show("Radius where force equals weight", a_equal * 1e6, "um")
show("Radius / mean free path, example", a / mfp)
show("Radius / mean free path, at equal weight", a_equal / mfp)
show("Mean free path * gradient / T", mfp * gradT / T)
show("Gap width", gap * 100, "cm")
show("Mean free path / gap", mfp / gap)
show("Gas drift giving equal specular drag", u_equal, "m/s")
show("Diffuse / specular drag", drag_diffuse / drag_specular, "", 6)
show("Particle potential below plasma", surface_volts, "V")
show("Particle charge magnitude", charge / e, "elementary charges")
show("Electric field giving equal force", E_equal / 100, "V/cm")
show("Ion density", ion_density * 1e-6, "cm^-3")
show("Ion drift energy", ion_energy_eV, "eV")
show("Screening length", screening * 1e6, "um")
show("Ion impact parameter for 90 degrees", b90 * 1e6, "um")
show("Ion collection impact parameter", b_collect * 1e6, "um")
show("Ion drag, collected ions", ion_momentum_flux * sigma_collect * 1e15,
     "fN")
show("Ion drag, deflected ions", ion_momentum_flux * sigma_orbit * 1e15, "fN")
show("Ion drag, total", ion_drag * 1e15, "fN")
show("Ion drag / thermophoretic force", ion_drag / abs(F))
print("checks complete")
```

Printed output:

```
Gas molecular mass: 40 u
Hard-sphere diameter: 0.36 nm
Gas pressure: 0.1 Torr
Gas temperature: 350 K
Temperature gradient along +z: 20 K/cm
Particle radius: 100 nm
Particle density: 2 g/cm3
Gas number density: 2.759e+15 cm^-3
Mean speed vbar: 430.4 m/s
Mean free path: 0.6295 mm
Conductivity, one Sonine term: 0.019 W/(m K)
Heat flux q_z: -38 W/m2
Moment <w^3>: 2.25676
Moment <w^5>: 6.77028
Specular cross-section / (pi a^2): 1
Force F_z, formula: -1.88323 fN
Force F_z, specular surface quadrature: -1.88323 fN
Force F_z, diffuse surface quadrature: -1.88323 fN
Force F_z, from collision operator: -1.88323 fN
Flow of fast molecules (w^2 > 5/2), z: -1.924e+21 m^-2 s^-1
Flow of slow molecules (w^2 < 5/2), z: 1.924e+21 m^-2 s^-1
Hard spheres, 2 terms: force factor at fixed q: 1.02222
Hard spheres, 5 terms: force factor at fixed q: 1.02719
Hard spheres, 2 terms: conductivity factor: 1.02273
Hard spheres, 5 terms: conductivity factor: 1.0252
Hard spheres, 5 terms: force factor at fixed gradient: 1.05307
Particle weight: 0.08216 fN
Force magnitude / weight: 22.92
Radius where force equals weight: 2.292 um
Radius / mean free path, example: 0.0001589
Radius / mean free path, at equal weight: 0.003642
Mean free path * gradient / T: 0.003597
Gap width: 3 cm
Mean free path / gap: 0.02098
Gas drift giving equal specular drag: 0.57 m/s
Diffuse / specular drag: 1.3927
Particle potential below plasma: 6 V
Particle charge magnitude: 416.7 elementary charges
Electric field giving equal force: 0.2821 V/cm
Ion density: 1e+09 cm^-3
Ion drift energy: 0.1 eV
Screening length: 40.83 um
Ion impact parameter for 90 degrees: 3 um
Ion collection impact parameter: 0.781 um
Ion drag, collected ions: 0.06141 fN
Ion drag, deflected ions: 9.352 fN
Ion drag, total: 9.414 fN
Ion drag / thermophoretic force: 4.999
checks complete
```
